\section*{Why the Inverse Effective Mass Averages to Zero over the Zone, part 1}

(Sections cited here and not found follow in the second part.)

\section{First half: the theorem and its proof}

\subsection{A number that asks for an explanation}

A tight-binding model with the gap and the light electron mass of a GaN-like crystal has an in-plane inverse mass of $4.978/m_0$ at the bottom of its conduction band, where $m_0$ is the free-electron mass. Averaged over a uniform grid of $32\times32\times32$ wave vectors in the Brillouin zone, the largest component of the inverse-mass tensor is $4.2\times10^{-10}/m_0$ in magnitude. The parameters of the model were not adjusted to produce this cancellation. It follows from two properties of an isolated band: its energy is a smooth function of the wave vector, and it is periodic.

\subsection{Definitions and assumptions}

Consider an infinite perfect crystal in $d$ dimensions, described by one-electron bands without an applied field. Let $E(\mathbf k)$ be the energy of one band. Its inverse-mass tensor is
\begin{equation}
(M^{-1})_{ij}(\mathbf k)=\frac{1}{\hbar^2}\,
\partial_i\partial_j E(\mathbf k),\qquad
\partial_i\equiv\frac{\partial}{\partial k_i}.
\label{eq:def}
\end{equation}
The band is called isolated if at every $\mathbf k$ a nonzero gap separates it from the bands above and below. Angle brackets denote the average over the Brillouin zone, whose volume in $\mathbf k$ space is $\Omega_{\rm BZ}$:
\begin{equation}
\langle g\rangle=\frac{1}{\Omega_{\rm BZ}}\int_{\rm BZ}d^dk\;g(\mathbf k).
\end{equation}
The statement to be proved is
\begin{equation}
\boxed{\;\langle (M^{-1})_{ij}\rangle=0
\quad\text{for all } i,j.\;}
\label{eq:theorem}
\end{equation}

The tensor describes acceleration. The part of the electron velocity that comes from the band gradient is $v_i=\partial_iE/\hbar$, and a force $\mathbf F$ changes the wave vector by $\hbar\dot{\mathbf k}=\mathbf F$. The chain rule gives
\begin{equation}
\dot v_i=\frac1\hbar\sum_j(\partial_j\partial_iE)\,\dot k_j
=\sum_j (M^{-1})_{ij}F_j .
\label{eq:accel}
\end{equation}
Equation \eqref{eq:theorem} therefore says that electrons spread uniformly over the band have no mean acceleration, whatever the direction of the force.

The average concerns the inverse mass. The mass tensor itself diverges wherever an eigenvalue of the inverse-mass tensor passes through zero (in one dimension, wherever the curvature does), so its zone average is not a useful quantity.

\subsection{The simplest case}

For a chain with period $a$ and one orbital per site, $E(k)=-2t\cos ka$ with $t>0$. Differentiating twice,
\begin{equation}
M^{-1}(k)=\frac{2ta^2}{\hbar^2}\cos ka .
\end{equation}
This is positive for $|ka|<\pi/2$ and negative in the other half of the zone. The positive part contributes
\begin{equation}
\frac{1}{2\pi}\int_{-\pi/2}^{\pi/2}d\theta\;
\frac{2ta^2}{\hbar^2}\cos\theta
=\frac1\pi\,\frac{2ta^2}{\hbar^2},
\end{equation}
and the negative part contributes the opposite amount. Here the cancellation comes with a symmetry between the two halves of the band. The general proof needs no such symmetry.

\subsection{The energy is periodic and smooth}

Let $H(\mathbf k)$ be the Bloch Hamiltonian, written in a basis that does not depend on $\mathbf k$. Adding a reciprocal lattice vector $\mathbf G$ to $\mathbf k$ leaves the Bloch condition unchanged. It can therefore change $H(\mathbf k)$ by a unitary transformation, but it cannot change the set of eigenvalues. An isolated band keeps its place in the ordered list of eigenvalues, so
\begin{equation}
E(\mathbf k+\mathbf G)=E(\mathbf k).
\label{eq:periodic}
\end{equation}
Differentiation shows that $\partial_jE$ has the same periodicity.

For smoothness, assume that the hoppings decay fast enough with distance for $H(\mathbf k)$ to be a smooth matrix function. Isolation alone is not enough: a chain with one orbital per site and hoppings $t/n^2$ to the $n$th neighbour has $E=-2t\sum_n\cos(nka)/n^2$, which has a kink at $k=0$ and the constant curvature $-ta^2$ everywhere else. Fix a point $\mathbf k_0$, and draw in the complex $z$ plane a closed counterclockwise contour around $E(\mathbf k_0)$ that encloses no other eigenvalue. The gap makes this possible, and the same contour serves for all $\mathbf k$ near $\mathbf k_0$. With normalized eigenstates $|m\rangle$ and energies $E_m$,
\begin{equation}
[z-H(\mathbf k)]^{-1}=\sum_m\frac{|m\rangle\langle m|}{z-E_m}.
\end{equation}
The residue theorem keeps the enclosed state $|n\rangle$:
\begin{equation}
P(\mathbf k)=\frac{1}{2\pi i}\oint dz\,[z-H(\mathbf k)]^{-1}
=|n\rangle\langle n|,\qquad
E(\mathbf k)=\operatorname{Tr}[P(\mathbf k)H(\mathbf k)].
\label{eq:projector}
\end{equation}
To differentiate the inverse, start from $(z-H)(z-H)^{-1}=1$. The product rule gives $-(\partial_iH)(z-H)^{-1}+(z-H)\,\partial_i(z-H)^{-1}=0$, and hence
\begin{equation}
\partial_i(z-H)^{-1}=(z-H)^{-1}(\partial_iH)(z-H)^{-1}.
\end{equation}
No eigenvalue lies on the contour, so the right side is finite there. The step can be repeated, and every derivative of $P$ exists. By \eqref{eq:projector}, $E$ is smooth.

If several bands touch one another but are separated as a group from all the rest, a contour around the group gives a smooth $P$, and $\operatorname{Tr}(PH)$ is the sum of their energies. The proof below then applies to this sum. It also covers a band that is doubly degenerate at every $\mathbf k$ because of spin: its energy is half of the smooth sum.

\subsection{Proof on an arbitrary lattice}

Let $\mathbf a_i$ be the primitive lattice vectors and $\mathbf b_i$ the reciprocal ones, with $\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}$. Write
\begin{equation}
\mathbf k=\sum_i x_i\mathbf b_i,\qquad
x_i=\frac{\mathbf a_i\cdot\mathbf k}{2\pi},\qquad 0\le x_i<1 .
\end{equation}
These $\mathbf k$ fill a parallelepiped. A periodic function has the same integral over any primitive cell of the reciprocal lattice, so the parallelepiped may replace the usual Brillouin zone. The Jacobian of the map from $x$ to $\mathbf k$ is constant and equals the cell volume $\Omega_{\rm BZ}$. It cancels in the average:
\begin{equation}
\langle g\rangle=\int_0^1dx_1\cdots\int_0^1dx_d\;g .
\end{equation}
The chain rule expresses a Cartesian derivative through derivatives along the cell edges:
\begin{equation}
\partial_l=\sum_i\frac{\partial x_i}{\partial k_l}
\frac{\partial}{\partial x_i}
=\sum_i\frac{(\mathbf a_i)_l}{2\pi}\frac{\partial}{\partial x_i}.
\end{equation}
The coefficients are constants. Apply this to $g_j=\partial_jE$ and carry out the $x_i$ integral first in the $i$th term:
\begin{align}
\langle\partial_l\partial_jE\rangle
&=\sum_i\frac{(\mathbf a_i)_l}{2\pi}
\int\prod_{m\ne i}dx_m\int_0^1dx_i\,
\frac{\partial g_j}{\partial x_i}\nonumber\\
&=\sum_i\frac{(\mathbf a_i)_l}{2\pi}
\int\prod_{m\ne i}dx_m\,
\bigl[g_j\big|_{x_i=1}-g_j\big|_{x_i=0}\bigr]=0 .
\label{eq:proof}
\end{align}
The two end points differ by $\mathbf b_i$, and $g_j$ has the same value at both. Division by $\hbar^2$ gives \eqref{eq:theorem}.

The inner integral vanishes on each line separately. Thus the second derivative along $\mathbf b_i$ averages to zero on every closed line parallel to $\mathbf b_i$, a stronger result that the second half uses.

A diagonal component $(M^{-1})_{ii}$ is continuous and has zero average. Unless it vanishes throughout the zone, it must be positive in some regions and negative in others. An isolated band with a light mass at its bottom must therefore contain states of negative mass.

\subsection{The same result from the Fourier series}

A smooth periodic energy has the expansion
\begin{equation}
E(\mathbf k)=\sum_{\mathbf R}E_{\mathbf R}e^{i\mathbf k\cdot\mathbf R},
\qquad
\partial_i\partial_jE=-\sum_{\mathbf R}R_iR_jE_{\mathbf R}
e^{i\mathbf k\cdot\mathbf R},
\label{eq:fourier}
\end{equation}
where $\mathbf R$ runs over the lattice vectors. The average selects $\mathbf R=0$, and the factor $R_iR_j$ removes that term.

The series also explains why a modest grid suffices. Take the points $\mathbf k=\sum_i(n_i/N)\mathbf b_i$ with $n_i=0,\dots,N-1$, and write $\mathbf R=\sum_im_i\mathbf a_i$. The grid mean of the exponential is a product of factors
\begin{equation}
\frac1N\sum_{n=0}^{N-1}e^{2\pi i n m_i/N}
=\begin{cases}1,& m_i \text{ a multiple of }N,\\
0,&\text{otherwise.}\end{cases}
\end{equation}
In the second case the geometric sum has numerator $e^{2\pi i m_i}-1=0$ and a nonzero denominator. Hence
\begin{equation}
\langle\partial_i\partial_jE\rangle_{\rm grid}
=-\sum_{\mathbf R\neq0}N^2R_iR_jE_{N\mathbf R}.
\end{equation}

For hoppings of finite range, $H(\mathbf k)$ is analytic in $\mathbf k$, and isolation makes $E$ analytic in a strip around the real axis. Suppose the strip allows a shift of $x_i$ by $\pm i\eta$. In
\begin{equation}
E_{\mathbf R}=\int d^dx\,E\,e^{-2\pi i\sum_im_ix_i}
\end{equation}
choose the $i$ with the largest $|m_i|$ and shift $x_i$ to $x_i-i\eta\operatorname{sgn}m_i$. The end contributions cancel by periodicity, and the exponential acquires the factor $e^{-2\pi\eta|m_i|}$. The coefficients, and with them the grid error, therefore decrease exponentially, apart from the factor $N^2$.

\subsection{Curvature from states at a single wave vector}

The curvature can also be found without differentiating the energy numerically. Differentiate $H|n\rangle=E_n|n\rangle$:
\begin{equation}
(\partial_iH)|n\rangle+H|\partial_in\rangle
=(\partial_iE_n)|n\rangle+E_n|\partial_in\rangle .
\label{eq:diff}
\end{equation}
Projection on $\langle n|$ cancels the second terms of the two sides and leaves $\partial_iE_n=\langle n|\partial_iH|n\rangle$. Projection on another state $\langle m|$ gives
\begin{equation}
\langle m|\partial_in\rangle
=\frac{\langle m|\partial_iH|n\rangle}{E_n-E_m}.
\label{eq:mix}
\end{equation}
Now differentiate $\partial_jE_n=\langle n|\partial_jH|n\rangle$:
\begin{equation}
\partial_i\partial_jE_n=\langle n|\partial_i\partial_jH|n\rangle
+2\operatorname{Re}\langle n|\partial_jH|\partial_in\rangle .
\end{equation}
Expand $|\partial_in\rangle$ in eigenstates. Normalization, $\partial_i\langle n|n\rangle=0$, makes $\langle n|\partial_in\rangle$ imaginary. It multiplies the real number $\langle n|\partial_jH|n\rangle$, so the $m=n$ term has no real part. With \eqref{eq:mix},
\begin{equation}
\partial_i\partial_jE_n=
\underbrace{\langle n|\partial_i\partial_jH|n\rangle}_{\text{intraband}}
+\underbrace{2\operatorname{Re}\sum_{m\ne n}
\frac{\langle n|\partial_jH|m\rangle\langle m|\partial_iH|n\rangle}
{E_n-E_m}}_{\text{interband}} .
\label{eq:curvature}
\end{equation}
For an isolated band the theorem makes the zone averages of the two parts equal and opposite.

For $i=j$ the numerator is $|\langle m|\partial_iH|n\rangle|^2\ge0$. The interband part is therefore never negative for the highest band of a model and never positive for the lowest. Bands below push the curvature up, and bands above push it down.

\subsection{A sum rule for electrons in a potential}

For $H=\mathbf p^2/2m_0+V(\mathbf r)$ with a smooth periodic potential, the cell-periodic part of a Bloch state is an eigenstate of
\begin{equation}
H(\mathbf k)=\frac{(\mathbf p+\hbar\mathbf k)^2}{2m_0}+V(\mathbf r).
\end{equation}
Its derivatives are $\partial_iH=\hbar(p_i+\hbar k_i)/m_0$ and $\partial_i\partial_jH=\hbar^2\delta_{ij}/m_0$. Between different states the number $\hbar k_i$ drops out by orthogonality. Equation \eqref{eq:curvature}, divided by $\hbar^2$, becomes
\begin{equation}
(M^{-1})_{ij}=\frac{\delta_{ij}}{m_0}+\frac{2}{m_0^2}
\operatorname{Re}\sum_{m\neq n}
\frac{\langle n|p_j|m\rangle\langle m|p_i|n\rangle}{E_n-E_m}.
\end{equation}
The first term is constant. The theorem therefore requires the interband term of every isolated band to average to $-\delta_{ij}/m_0$. This value needs a local potential. A nonlocal pseudopotential adds $\mathbf k$-dependent terms to $\partial_iH$ and $\partial_i\partial_jH$; the two parts still cancel on average, but the interband average is then in general not $-\delta_{ij}/m_0$.

A one-dimensional test uses units with $\hbar=m_0=1$, the potential $0.3\cos x$ and its lowest band. The mean interband part is $-1.000000$.

A second test removes all helpful symmetry. It takes a triclinic lattice with three orbitals per cell, site energies of 0, 6 and 12 eV, and random complex hopping matrices for six pairs of opposite lattice vectors. For the middle band the largest component of the averaged curvature is $5.2\times10^{-17}$, in eV times the model's length unit squared. The smallest root-mean-square component is $0.152$ in the same unit. The curvature is thus far from zero locally, while its average vanishes to rounding error.

\section{Second half: a lattice, its carriers, and the limits of the result}

\subsection{Symbols and results carried over}

The band energy is $E(\mathbf k)$, $\partial_i$ is a derivative with respect to $k_i$, and $(M^{-1})_{ij}=\partial_i\partial_jE/\hbar^2$. Angle brackets are zone averages. For an isolated band of a smooth $H(\mathbf k)$, $E$ is smooth and periodic, and $\langle M^{-1}\rangle=0$. The second derivative along a reciprocal vector also averages to zero on each closed line in that direction. The curvature is the sum of an intraband part, $\langle n|\partial_i\partial_jH|n\rangle$, and an interband part due to mixing with other bands.

\subsection{A hexagonal lattice with a closed-form band}

Place one $s$ and three $p$ orbitals on each site of a simple hexagonal lattice with in-plane period $a=0.32$ nm and layer spacing $d=0.26$ nm. The in-plane bonds are $\pm\mathbf a_1,\pm\mathbf a_2,\pm\mathbf a_3$, where $\mathbf a_3=\mathbf a_2-\mathbf a_1$, at angles $0^\circ$, $60^\circ$ and $120^\circ$. Define
\begin{equation}
q=\sum_{i=1}^3(1-\cos\mathbf k\cdot\mathbf a_i),\qquad
q_z=1-\cos k_zd .
\end{equation}
The $s$--$s$ hopping is $-t_s$ in plane and $-t_{sz}$ along $z$. Equal $p$ orbitals have hoppings $+t_p$ and $+t_{pz}$, taken the same for all three orientations as a simplification. A site has six in-plane and two vertical neighbours. With site energies $E_g+6t_s+2t_{sz}$ and $-6t_p-2t_{pz}$, the diagonal elements are
\begin{equation}
E_s=E_g+2t_sq+2t_{sz}q_z,\qquad
E_p=-2t_pq-2t_{pz}q_z .
\end{equation}
Since a $p$ orbital is odd, the $s$--$p$ hopping changes sign with the bond direction. For a bond $\mathbf R$ it is $v\hat R_j$ in plane and $v_z\hat R_j$ along $z$. Opposite bonds combine as $e^{i\theta}-e^{-i\theta}=2i\sin\theta$, so $H_{sj}=iV_j$ with
\begin{equation}
\mathbf V=2v\sum_{i=1}^3\hat{\mathbf a}_i\sin\mathbf k\cdot\mathbf a_i
+2v_z\hat{\mathbf z}\sin k_zd .
\end{equation}

For an $s$ amplitude $\alpha$ and a $p$ vector $\boldsymbol\beta$, the eigenvalue equations are
\begin{equation}
E_s\alpha+i\mathbf V\cdot\boldsymbol\beta=E\alpha,\qquad
-i\mathbf V\alpha+E_p\boldsymbol\beta=E\boldsymbol\beta .
\end{equation}
Two solutions have $\alpha=0$, $\boldsymbol\beta\perp\mathbf V$ and $E=E_p$. For the other two, $\boldsymbol\beta=-i\mathbf V\alpha/(E-E_p)$, and substitution gives $(E-E_s)(E-E_p)=|\mathbf V|^2$. The upper root is the conduction band:
\begin{equation}
E=\frac{E_s+E_p}{2}
+\sqrt{\left(\frac{E_s-E_p}{2}\right)^2+|\mathbf V|^2}.
\label{eq:band}
\end{equation}
It obeys $E\ge E_s$, while the highest other band is $E_p$. The direct gap is thus at least $E_s-E_p\ge E_g$, and the band is isolated.

We have proved that the inverse-mass tensor of an isolated band averages to zero over the Brillouin zone, and have set up a hexagonal lattice model whose isolated conduction band has a closed form. It remains to compute the model's masses and averages, and to see what the result means for partly filled bands, touching bands and electrons in a device.
